# Orbital momentum and g value of high-spin octahedral Co²⁺: a numerical check

```python
# Octahedral d7 (Co2+), high spin. Result under test:
#   ground 4T1: P L P = alpha*l (l=1), alpha = -3/2 + (5/2) sin^2(theta),
#   tan(2 theta) = 8Dq/(15B+6Dq); spin-orbit = lam L.S on quartets, lam = -zeta/3;
#   levels alpha*lam*(-5/2,-1,3/2) for j=1/2,3/2,5/2; g0 = (5/3)ge - (2/3)alpha
#   (13/3 for pure 4F with ge=2, 4 for alpha=-1); correction linear in zeta:
#   dg = -(15/2)cos^2 lam/D2 - (125/6) sin^2 cos^2 lam/R,
#   R = gap between the two 4T1, D2 = gap 4T2 - 4T1(ground).
# B, C Racah parameters; F2, F4 reduced Slater integrals (B=F2-5F4, C=35F4);
# t2g at -4Dq, eg at +6Dq; zeta one-electron spin-orbit constant. Energies in cm^-1.
# Independent road: explicit matrices on all 120 determinants.
import numpy as np, sympy as sp
from itertools import combinations
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc, h, c
from sympy.physics.wigner import wigner_3j

ge = abs(pc['electron g factor'][0])
muB = pc['Bohr magneton'][0]/(h*c*100)
hartree = pc['Hartree energy'][0]/(h*c*100)

# determinants; spin orbital index 2*(m+2)+s, s=0 is spin up
dets = [sum(1 << p for p in occ) for occ in combinations(range(10), 7)]
index = {d: i for i, d in enumerate(dets)}
N = len(dets)
parity = lambda d, p: (-1)**bin(d & ((1 << p)-1)).count('1')
Eop = np.zeros((10, 10, N, N))
for j, d in enumerate(dets):
    for q in range(10):
        if d >> q & 1:
            d1 = d ^ (1 << q)
            for p in range(10):
                if not d1 >> p & 1:
                    Eop[p, q, index[d1 | 1 << p], j] = parity(d, q)*parity(d1, p)
one = lambda m: np.tensordot(m, Eop, axes=([0, 1], [0, 1]))
ms = np.arange(-2, 3)
lp = np.zeros((5, 5))
for i in range(4):
    lp[i+1, i] = np.sqrt(6-ms[i]*(ms[i]+1))
l1 = [(lp+lp.T)/2, (lp-lp.T)/2j, np.diag(ms).astype(float)]
su = np.array([[0., 1.], [0., 0.]])
s1 = [(su+su.T)/2, (su-su.T)/2j, np.diag([.5, -.5])]
L = [one(np.kron(a, np.eye(2))) for a in l1]
S = [one(np.kron(np.eye(5), a)) for a in s1]
SO = one(sum(np.kron(a, b) for a, b in zip(l1, s1)).real)
L2 = sum(a@a for a in L).real
S2 = sum(a@a for a in S).real
LS = sum(a@b for a, b in zip(L, S)).real

eg = np.zeros((5, 2)); eg[2, 0] = 1; eg[0, 1] = eg[4, 1] = 2**-.5
v1 = 10*eg@eg.T - 4*np.eye(5)
for a in l1:
    rot = expm(-.5j*np.pi*a)
    assert np.allclose(rot@v1, v1@rot, atol=1e-12)      # cubic symmetry
V = one(np.kron(v1, np.eye(2)))

ck = {k: np.array([[float((-1)**abs(a)*5*wigner_3j(2, k, 2, 0, 0, 0)
                          * wigner_3j(2, k, 2, -a, a-b, b)) for b in range(-2, 3)]
                   for a in range(-2, 3)]) for k in (2, 4)}
norm = {2: 49, 4: 441}
Es = Eop[0::2, 0::2] + Eop[1::2, 1::2]
def coulomb(k):
    M = np.zeros((N, N))
    for a in range(5):
        for b in range(5):
            for e in range(5):
                f = a+b-e
                if 0 <= f < 5:
                    w = .5*norm[k]*ck[k][a, e]*ck[k][f, b]
                    M += w*(Es[a, e]@Es[b, f] - (b == e)*Es[a, f])
    return M
C2, C4 = coulomb(2), coulomb(4)

def space(A, val, U=None):
    U = np.eye(N) if U is None else U
    w, X = np.linalg.eigh(U.conj().T@A@U)
    return U@X[:, abs(w-val) < 1e-8]
proj = lambda A, U: U.conj().T@A@U
def factor(ops, U):
    # signed f with projected vector M = f*J, read from [Mx,My] = i f Mz
    M = [proj(a, U) for a in ops]
    f = (np.vdot(1j*M[2], M[0]@M[1]-M[1]@M[0])/np.vdot(M[2], M[2])).real
    for i in range(3):
        a, b, d = M[i], M[(i+1) % 3], M[(i+2) % 3]
        assert np.allclose(a@b-b@a, 1j*f*d, atol=1e-6)
    return f, M

Q = space(S2, 3.75); D = space(S2, 0.75)
F = space(L2, 12, Q); P = space(L2, 2, Q)
assert (Q.shape[1], F.shape[1], P.shape[1]) == (40, 28, 12)
pair = lambda k, a, b: norm[k]*(ck[k][a+2, a+2]*ck[k][b+2, b+2]-ck[k][a+2, b+2]**2)
print("pair energies of parallel spins, coefficients of (F2, F4):")
for a, b in ((2, 1), (2, -1), (1, 0)):
    print(f"  m=({a},{b}): {pair(2,a,b):.3f}, {pair(4,a,b):.3f}")
for k, Ck, ref in ((2, C2, 15), (4, C4, -75)):
    assert np.allclose(Ck@L2, L2@Ck, atol=1e-8)
    wF, wP = np.linalg.eigvalsh(proj(Ck, F)), np.linalg.eigvalsh(proj(Ck, P))
    assert np.ptp(wF) < 1e-9 and np.ptp(wP) < 1e-9
    trace_gap = pair(k, 2, -1)+pair(k, 1, 0)-2*pair(k, 2, 1)
    assert abs(wP[0]-wF[0]-trace_gap) < 1e-9 and abs(trace_gap-ref) < 1e-9
    print(f"4P-4F gap, coefficient of F{k}: {wP[0]-wF[0]:.3f}")

assert np.allclose(proj(SO, Q), -proj(LS, Q)/3, atol=1e-12)
for a in L:
    assert abs(F.T@a@P).max() < 1e-10
wQ = np.linalg.eigvalsh(proj(V, Q))
assert np.allclose(wQ, [-8]*12+[2]*24+[12]*4)
wV = np.linalg.eigvalsh(proj(V, F))
assert np.allclose(wV, [-6]*12+[2]*12+[12]*4)
assert abs(proj(V, P)).max() < 1e-10
T1F = space(V, -6, F)
sv = np.linalg.svd(T1F.T@V@P, compute_uv=False)
assert np.allclose(sv, 4) and abs(space(V, 2, F).T@V@P).max() < 1e-10
print(f"V in 4F (Dq): {wV[0]:.3f}, {wV[12]:.3f}, {wV[24]:.3f}; |V_FP| = {sv[0]:.3f} Dq")

aF, M = factor(L, T1F); aP, _ = factor(L, P)
assert abs(aF+1.5) < 1e-10 and abs(aP-1) < 1e-10
le = [m/aF for m in M]
assert np.allclose(sum(a@a for a in le), 2*np.eye(12))
assert np.allclose(proj(L[2]@L[2], T1F), 6*le[2]@le[2])
assert np.allclose(proj(L[0]@L[2]+L[2]@L[0], T1F), -1.5*(le[0]@le[2]+le[2]@le[0]))
x, y, z = sp.symbols('x y z'); r2 = x*x+y*y+z*z
avg = lambda p: sum(cf*sp.factorial2(a-1)*sp.factorial2(b-1)*sp.factorial2(d-1)
                    / sp.factorial2(a+b+d+1)
                    for (a, b, d), cf in sp.Poly(sp.expand(p), x, y, z).terms()
                    if a % 2 == 0 and b % 2 == 0 and d % 2 == 0)
fx, fy = x*(5*x*x-3*r2), y*(5*y*y-3*r2)
num, den = avg(fy*(y*sp.diff(fx, x)-x*sp.diff(fx, y))), avg(fy*fy)
assert abs(float(num/den)-aF) < 1e-10
print(f"sphere averages <fy|Lz|fx>/i = {num}, <fy|fy> = {den}, ratio {num/den}")
wt, Xt = np.linalg.eigh(v1)
at, _ = factor(l1, Xt[:, :3])
assert abs(at+1) < 1e-10
print(f"alpha: 4T1(F) {aF:.4f}, 4P {aP:.4f}, one-electron t2g {at:.4f}")

H0 = lambda B, C, Dq: (B+C/7)*C2 + C/35*C4 + Dq*V
def model(B, Dq, zeta, g_e):
    R = np.sqrt(225*B*B+180*B*Dq+100*Dq*Dq)
    s2 = (1-(15*B+6*Dq)/R)/2; lam = -zeta/3
    Em = (15*B-6*Dq-R)/2; D2 = 2*Dq-Em; al = -1.5+2.5*s2
    return dict(R=R, s2=s2, lam=lam, Em=Em, D2=D2, al=al, g0=5*g_e/3-2*al/3,
                d2=-7.5*(1-s2)*lam/D2, d1=-125/6*s2*(1-s2)*lam/R)
def exact(H, g_e):
    w, X = np.linalg.eigh(H)
    g, G = factor([a+g_e*b for a, b in zip(L, S)], X[:, :2])
    return g, w-w[0], X, G

B, C, Dq, zeta = 800., 3200., 800., 450.
print("Dq/B, alpha (quartet diagonalization), g0 with ge=2:")
prev = -1.5
for t in (0.1, 0.5, 1.0, 1.5, 2.0, 5.0, 50.0):
    w, X = np.linalg.eigh(proj(H0(B, C, t*B), Q)); U = Q@X[:, :12]
    al, _ = factor(L, U); m = model(B, t*B, 0, 2)
    assert abs(al-m['al']) < 1e-9 and prev < al < -1
    assert abs(w[12:].min()-w[0]-min(m['D2'], m['R'])) < 1e-6
    assert abs(np.sum((P.T@U)**2)/12-m['s2']) < 1e-10
    prev = al
    print(f"  {t:5.1f}  {al:.4f}  {m['g0']:.4f}")
w, X = np.linalg.eigh(proj(H0(B, C, 0.01*B), Q))
assert abs(np.sum((P.T@Q@X[:, :12])**2)/12/(0.04/15)**2-1) < 0.02   # next order 0.8 Dq/B
Ts = space(V, -8, Q); aS, _ = factor(L, Ts); wP = np.sum((P.T@Ts)**2)/12
assert abs(aS+1) < 1e-10 and abs(wP-0.2) < 1e-10
gS = factor([a+2*b for a, b in zip(L, S)],
            Ts@np.linalg.eigh(proj(SO, Ts))[1][:, :2])[0]
assert abs(gS-4) < 1e-10
print(f"B=0 quartet limit: 4P weight {wP:.4f}, alpha {aS:.4f}, g {gS:.4f}")

def fit(B, C, Dq, step, g_e):
    zs = step*np.array([1., 2., 3.]); Hc = H0(B, C, Dq)
    p = np.polyfit(zs/step, [exact(Hc+q*SO, g_e)[0] for q in zs], 2)
    return p[2], p[1]/step
gw, _ = fit(B, C, 8., 0.01, 2.)
assert abs(gw-13/3) < 1e-4       # remaining 4P weight is about 7e-6
print(f"g for zeta<<Dq<<B, ge=2, full d7: {gw:.5f}; with true ge: {5*ge/3-2*aF/3:.5f}")
for t in (0.3, 1.0, 1.5):
    g0, slope = fit(B, C, t*B, 1., ge); m = model(B, t*B, 1., ge)
    assert abs(g0-m['g0']) < 1e-7
    assert abs(slope/(m['d1']+m['d2'])-1) < 1e-4

Hc = H0(B, C, Dq)
g, w, X, G = exact(Hc+0.5*SO, ge); m = model(B, Dq, 0.5, ge); u = m['al']*m['lam']
assert np.allclose(w[:12]/u, [0]*2+[1.5]*4+[4]*6, atol=2e-3)
up = X[:, :2]@np.linalg.eigh(G[2])[1][:, 1]
wts = [np.sum(abs(up[abs(np.diag(S[2]).real-s) < 1e-9])**2) for s in (1.5, .5, -.5)]
assert np.allclose(wts, [1/2, 1/3, 1/6], atol=1e-3)
print("MS=3/2,1/2,-1/2 weights, small zeta: " + ", ".join(f"{q:.4f}" for q in wts))
def resid(q):
    m = model(B, Dq, q, ge)
    return exact(Hc+q*SO, ge)[0]-(m['g0']+m['d1']+m['d2'])
ratio = resid(40.)/resid(20.)
assert 3.7 < ratio < 4.3
print(f"residual ratio on doubling zeta (20 to 40 cm^-1): {ratio:.3f}")

gapfun = lambda t: (np.linalg.eigvalsh(proj(H0(B, C, t*B), D))[0]
                    - np.linalg.eigvalsh(proj(H0(B, C, t*B), Q))[0])
tc = brentq(gapfun, 1, 4); ac = model(B, tc*B, 0, 2)['al']
assert gapfun(Dq/B) > 0 and ac < -1.1
print(f"spin crossover (C=4B, zeta=0): Dq/B = {tc:.3f}, alpha there {ac:.4f}")

m = model(B, Dq, zeta, ge); u = m['al']*m['lam']
g, w, X, G = exact(Hc+zeta*SO, ge)
gp = m['g0']+m['d1']+m['d2']
assert abs(g-gp) < 0.3*(m['d1']+m['d2'])
assert w[1] < 1e-6 and np.ptp(w[2:6]) < 1e-6 and w[2] > 1
wz = np.linalg.eigvalsh(Hc+zeta*SO+muB*(L[2]+ge*S[2]).real)
assert abs((wz[1]-wz[0])/(g*muB)-1) < 1e-3    # cubic-in-field terms ~ (muB/gap)^2
print(f"example: B={B:.0f}, C={C:.0f}, Dq={Dq:.0f}, zeta={zeta:.0f} cm^-1")
print(f"ge = {ge:.6f}; muB = {muB:.5f} cm^-1/T; 1 hartree = {hartree:.1f} cm^-1")
print(f"lambda = {m['lam']:.1f} cm^-1; 15B = {15*B:.0f} cm^-1")
print(f"R = {m['R']:.1f} cm^-1; E- = {m['Em']:.1f} cm^-1; D2 = {m['D2']:.1f} cm^-1")
th = np.arcsin(np.sqrt(m['s2']))
print(f"theta = {np.degrees(th):.3f} deg; cos 2theta = {np.cos(2*th):.5f}")
print(f"sin^2 = {m['s2']:.5f}; cos^2 = {1-m['s2']:.5f}; alpha = {m['al']:.5f}")
print(f"alpha*lambda = {u:.2f} cm^-1")
print(f"first-order gaps: j=3/2 {1.5*u:.1f}, j=5/2 {4*u:.1f} cm^-1")
print(f"first-order j=3/2 gap = {1.5*u/hartree:.4e} hartree")
groups = []
for e in w[:12]:
    if groups and abs(e-groups[-1][0]) < 1e-5: groups[-1][1] += 1
    else: groups.append([e, 1])
print("full d7 levels (cm^-1, degeneracy): " + ", ".join(f"{e:.1f} ({n})" for e, n in groups))
print(f"full d7 first gap = {w[2]/hartree:.4e} hartree")
print(f"lowest spin doublet above 4T1 at zeta=0: {gapfun(Dq/B):.0f} cm^-1")
print(f"g0 = {m['g0']:.4f} (ge=2: {model(B, Dq, zeta, 2)['g0']:.4f})")
print(f"dg from 4T2 = {m['d2']:.4f}; dg from upper 4T1 = {m['d1']:.4f}")
print(f"g perturbative = {gp:.4f}; g full d7 = {g:.4f}; difference = {g-gp:.4f}")
print(f"splitting at 1 T: finite field {wz[1]-wz[0]:.4f}, g*muB {g*muB:.4f} cm^-1")
print("checks complete")
```

Running it gives:

```
pair energies of parallel spins, coefficients of (F2, F4):
  m=(2,1): -8.000, -9.000
  m=(2,-1): -2.000, -39.000
  m=(1,0): 1.000, -54.000
4P-4F gap, coefficient of F2: 15.000
4P-4F gap, coefficient of F4: -75.000
V in 4F (Dq): -6.000, 2.000, 12.000; |V_FP| = 4.000 Dq
sphere averages <fy|Lz|fx>/i = -6/7, <fy|fy> = 4/7, ratio -3/2
alpha: 4T1(F) -1.5000, 4P 1.0000, one-electron t2g -1.0000
Dq/B, alpha (quartet diagonalization), g0 with ge=2:
    0.1  -1.4984  4.3322
    0.5  -1.4702  4.3135
    1.0  -1.4181  4.2787
    1.5  -1.3680  4.2454
    2.0  -1.3254  4.2169
    5.0  -1.1843  4.1228
   50.0  -1.0234  4.0156
B=0 quartet limit: 4P weight 0.2000, alpha -1.0000, g 4.0000
g for zeta<<Dq<<B, ge=2, full d7: 4.33332; with true ge: 4.33720
MS=3/2,1/2,-1/2 weights, small zeta: 0.5000, 0.3333, 0.1667
residual ratio on doubling zeta (20 to 40 cm^-1): 4.003
spin crossover (C=4B, zeta=0): Dq/B = 1.942, alpha there -1.3299
example: B=800, C=3200, Dq=800, zeta=450 cm^-1
ge = 2.002319; muB = 0.46686 cm^-1/T; 1 hartree = 219474.6 cm^-1
lambda = -150.0 cm^-1; 15B = 12000 cm^-1
R = 17977.8 cm^-1; E- = -5388.9 cm^-1; D2 = 6988.9 cm^-1
theta = 10.427 deg; cos 2theta = 0.93449
sin^2 = 0.03276; cos^2 = 0.96724; alpha = -1.41811
alpha*lambda = 212.72 cm^-1
first-order gaps: j=3/2 319.1, j=5/2 850.9 cm^-1
first-order j=3/2 gap = 1.4538e-03 hartree
full d7 levels (cm^-1, degeneracy): 0.0 (2), 298.4 (4), 778.7 (4), 863.7 (2)
full d7 first gap = 1.3594e-03 hartree
lowest spin doublet above 4T1 at zeta=0: 7366 cm^-1
g0 = 4.2826 (ge=2: 4.2787)
dg from 4T2 = 0.1557; dg from upper 4T1 = 0.0055
g perturbative = 4.4438; g full d7 = 4.4305; difference = -0.0133
splitting at 1 T: finite field 2.0684, g*muB 2.0684 cm^-1
checks complete
```
